# Removing the 1/N frequency-box error from DMFT lattice susceptibilities

A static susceptibility in dynamical mean-field theory (DMFT) is a double sum over fermionic Matsubara frequencies $\nu_n=(2n+1)\pi T$, and a computer holds a box $-N\le n<N$ of them. The form of what is lost follows from dimensions and symmetry. Outside a large box $G\to1/i\nu$, so the missing particle-hole pairs contribute

$$b=T\sum_{\rm out}\frac1{\nu^2}=\frac{2T}{(2\pi T)^2}\sum_{n\ge N}\frac1{(n+\frac12)^2}=\frac{\beta}{2\pi^2N}+O(N^{-3}),\qquad\beta=1/T,$$

because the sum is the midpoint rule for $\int_N^\infty dx/x^2$. The quantity $b$ is an inverse energy. If fast electrons scatter with the bare $U$, the correction depends on them through the pure number $Ub$. A pair can leave the box at either end of the response function, and the two ends are equivalent, so the expected form is $\chi=\chi^{\rm box}f(Ub)^2+b\,g(Ub)$. The box is symmetric under $\nu\to-\nu$, which cancels odd powers of $1/\nu$, so the next missing term is $\sum\nu^{-4}\sim N^{-3}$.

## Response matrix and Bethe-Salpeter equation

The model is $H=\sum_{k\sigma}\epsilon_kc^\dagger_{k\sigma}c_{k\sigma}+U\sum_in_{i\uparrow}n_{i\downarrow}-\frac U2\sum_{i\sigma}n_{i\sigma}$ with $\epsilon_k=-2t(\cos k_x+\cos k_y)$, at half filling, in the paramagnetic DMFT solution above its mean-field Néel temperature. The impurity action is $S=-\sum_{\nu\sigma}\bar c_{\nu\sigma}\mathcal G_0^{-1}(\nu)c_{\nu\sigma}+S_U$, with $c_\nu=\beta^{-1/2}\int d\tau\,e^{i\nu\tau}c(\tau)$, $G=-\langle c\bar c\rangle=\langle\bar cc\rangle$ and $\mathcal G_0^{-1}=i\nu+U/2-\Delta(\nu)$.

Add $\sigma h(\nu')$ to $\mathcal G_0^{-1}$, with $\sigma=\pm1$. Then $\delta S=-\sum h(\nu')s_{\nu'}$ with $s_\nu=\bar c_{\nu\uparrow}c_{\nu\uparrow}-\bar c_{\nu\downarrow}c_{\nu\downarrow}$, and

$$X^{\nu\nu'}\equiv\frac{\delta G_\uparrow(\nu)}{\delta h(\nu')}=\langle\bar c_{\nu\uparrow}c_{\nu\uparrow}\,s_{\nu'}\rangle=\tfrac12\langle s_\nu s_{\nu'}\rangle .$$

The last step uses the equivalence of the two spins, which also gives $\langle s\rangle=0$. Bilinears commute, so $X$ is symmetric. A constant $h$ is a field $-hm$, $m=n_\uparrow-n_\downarrow$, and $\delta n_\uparrow=T\sum_\nu\delta G_\uparrow$, so

$$\chi=\frac{\delta n_\uparrow}{h}=\frac{\langle m\rangle}{2h}=T\sum_{\nu\nu'}X^{\nu\nu'}.$$

Varying $G_\uparrow^{-1}=\mathcal G_0^{-1}+h-\Sigma_\uparrow$ gives $\delta G_\uparrow=X_0(h-\delta\Sigma_\uparrow)$ with the diagonal matrix $X_0=-G^2$. Particle-hole symmetry makes $G$ imaginary, so $X_0>0$. Where both $X$ and the corresponding charge response matrix are invertible, $\Sigma$ can be regarded as a functional of $G$: $\delta\Sigma_\sigma=T\sum\Gamma_{\sigma\sigma'}\delta G_{\sigma'}$. Since $\delta G_\downarrow=-\delta G_\uparrow$, this is $\delta\Sigma_\uparrow=T\Gamma\,\delta G_\uparrow$ with $\Gamma=\Gamma_{\uparrow\uparrow}-\Gamma_{\uparrow\downarrow}$. This combination needs only $X$ to be invertible: in the Hubbard atom at $T=\sqrt3U/2\pi$ the charge matrix is singular and $\Gamma_{\uparrow\uparrow}$, $\Gamma_{\uparrow\downarrow}$ diverge, while their difference stays finite. Inserting $\delta G_\uparrow=Xh$ gives $X=X_0(1-T\Gamma X)$, and multiplying by $X_0^{-1}$ from the left and $X^{-1}$ from the right,

$$X^{-1}=X_0^{-1}+T\Gamma .\tag{1}$$

On the lattice take $h_j=he^{iq\cdot r_j}$. DMFT makes $\Sigma_j$ the impurity functional of $G_{jj}$, so the same $\Gamma$ appears. From $\delta G_{ii}=-\sum_jG_{ij}G_{ji}(h_j-\delta\Sigma_j)$ the bubble becomes $X_{0q}=-\langle G_kG_{k+q}\rangle_k$, where $G_k=1/(\zeta-\epsilon_k)$, $\zeta=i\nu+U/2-\Sigma$ and the bracket is the zone average. Hence

$$X_q^{-1}=X_{0q}^{-1}+T\Gamma=X^{-1}+D_q,\qquad D_q=X_{0q}^{-1}-X_0^{-1}.\tag{2}$$

The naive scheme takes the block $X_{ii}$ of the impurity matrix ($i$ inside the box, $o$ outside), defines $T\Gamma^{\rm box}=(X_{ii})^{-1}-X_{0,i}^{-1}$, inverts $X_{0q,i}^{-1}+T\Gamma^{\rm box}$ and sums the result to $\chi_q^{\rm box}$. It has two faults: the inverse of a block is not the block of the inverse, and the final sum stops at the box edge. Their size depends on $\Gamma$ outside the box.

## The vertex at large frequency

With one fast leg, the tail of $\Sigma$ decides. The equation of motion for $c_\uparrow$, applied on both sides of $G$, gives $\Sigma_\uparrow=U\langle n_\downarrow\rangle+U^2\langle\langle A;A^\dagger\rangle\rangle$ with $A=(n_\downarrow-\langle n_\downarrow\rangle)c_\uparrow$, minus a one-particle-reducible part that contains two such factors and a propagator and so starts at $\nu^{-3}$. The $1/i\nu$ coefficient of a fermionic propagator is its anticommutator, $\langle\{A,A^\dagger\}\rangle=\langle(n_\downarrow-\langle n_\downarrow\rangle)^2\rangle=n(1-n)$ with $n=\langle n_\downarrow\rangle$, because $n_\downarrow^2=n_\downarrow$. A change of $G$ at a slow frequency $\nu'$ therefore gives

$$\delta\Sigma_\uparrow(\nu)=U\delta n_\downarrow+\frac{U^2(1-2n)}{i\nu}\delta n_\downarrow+O(\nu^{-2}),\qquad\delta n_\downarrow=-T\,\delta G_\uparrow(\nu').$$

At $n=\frac12$ the middle term vanishes, and $\Gamma^{\nu\nu'}=-U+O(\nu^{-2})$ at fixed $\nu'$.

With two fast legs, structure survives where $\nu-\nu'$ or $\nu+\nu'$ is small. The second-order skeleton term is

$$\Sigma^{(2)}_\uparrow(\nu)=-U^2T^2\sum_{\nu_1\nu_2}G_\uparrow(\nu_1)G_\downarrow(\nu_2)G_\downarrow(\nu_3),\qquad\nu_3=\nu_1+\nu_2-\nu .$$

The sign agrees with the tail: for $G=1/i\nu$, $G(\pm\tau)=\mp\frac12$, so $\Sigma^{(2)}(\tau)=-U^2G(\tau)^2G(-\tau)=-U^2/8$, the transform of $U^2/4i\nu$. Cutting each of the three lines at $\nu'$ leaves a bubble. A diagram of any order stays finite as both legs go to infinity when no internal line carries the large frequency, that is when the legs end pairwise on two bare vertices. Everything between those vertices sums to a full correlation function, which replaces the bubble. With $\chi_{d,m}=\chi_{\uparrow\uparrow}\pm\chi_{\uparrow\downarrow}$ built from connected density correlations:

- Cutting $\nu_1$ leaves $-T\sum G_\downarrow G_\downarrow\to\chi_{\downarrow\downarrow}$, so $\Gamma_{\uparrow\uparrow}\to U^2\frac12(\chi_d+\chi_m)(\nu-\nu')$.
- Cutting $\nu_2$ leaves the spin-flip bubble $-T\sum G_\uparrow G_\downarrow\to\langle S^+S^-\rangle=2\langle S^zS^z\rangle=\chi_m$, adding $U^2\chi_m(\nu-\nu')$ to $\Gamma_{\uparrow\downarrow}$.
- Cutting $\nu_3$ leaves the pair bubble $+T\sum G_\uparrow(\nu_1)G_\downarrow(\nu+\nu'-\nu_1)\to\chi_{pp}$, the correlation of $c_\downarrow c_\uparrow$ with its adjoint, adding $-U^2\chi_{pp}(\nu+\nu')$ to $\Gamma_{\uparrow\downarrow}$.

The Hartree term gives $\Gamma_{\uparrow\downarrow}=U$. Forming $\Gamma_{\uparrow\uparrow}-\Gamma_{\uparrow\downarrow}$,

$$\Gamma^{\nu\nu'}\to-U+\tfrac{U^2}{2}(\chi_d-\chi_m)(\nu-\nu')+U^2\chi_{pp}(\nu+\nu').\tag{3}$$

This is a plateau $-U$ with two ridges. Particle-hole symmetry makes $\Gamma$ real, and $\Gamma^{-\nu,-\nu'}=(\Gamma^{\nu\nu'})^*$ then makes it even under reversal of both legs. By (1) it is also symmetric, $\Gamma^{\nu\nu'}=\Gamma^{\nu'\nu}$. Together these make it even in $\nu+\nu'$ at fixed $\nu-\nu'$ and even in $\nu-\nu'$ at fixed $\nu+\nu'$, so corrections along a ridge start at $\nu^{-2}$.

## First fault: the inverted block

Let $M=X^{-1}$. The $oi$ block of $MX=1$ reads $M_{oi}X_{ii}+M_{oo}X_{oi}=0$, so $X_{oi}=-M_{oo}^{-1}M_{oi}X_{ii}$. The $ii$ block, $M_{ii}X_{ii}+M_{io}X_{oi}=1$, then gives the Schur complement

$$(X_{ii})^{-1}=M_{ii}-M_{io}M_{oo}^{-1}M_{oi}.\tag{4}$$

Put $\Gamma=-U$ wherever a leg is outside. With $\mathbf 1$ the vector of ones, $M_{io}=-TU\,\mathbf 1_i\mathbf 1_o^T$ and $M_{oo}=X_{0,o}^{-1}-TU\,\mathbf 1_o\mathbf 1_o^T$. Equation (4) needs the number $s=\mathbf 1^Tv$ with $v=M_{oo}^{-1}\mathbf 1$. The equation $X_{0,o}^{-1}v-TUs\,\mathbf 1=\mathbf 1$ gives $v=(1+TUs)X_{0,o}\mathbf 1$. Summing the components, with $b=T\sum_oX_0$ from here on, $Ts=b(1+UTs)$, so $Ts=b/(1-Ub)$. The subtracted term in (4) is $T^2U^2s\,\mathbf 1_i\mathbf 1_i^T$, hence, with this form of the outside vertex, every element is shifted alike:

$$\Gamma^{\rm box}=\Gamma-\frac{U^2b}{1-Ub}.\tag{5}$$

The remainder of (5) is $O(N^{-3})$ for elements at fixed frequencies. For elements near the box edge the ridges of (3) join an inside frequency to the nearest outside ones, which leaves a term of the size of one outside $X_0$, so the remainder there is $O(N^{-2})$. At half filling $X_0=\nu^{-2}[1+O(\nu^{-2})]$, so this $b$ keeps the leading value $\beta/2\pi^2N$. The box vertex is the effective interaction left after the fast pairs are integrated out; its plateau is $-U/(1-Ub)$, the bare value times the Stoner factor of the outside electrons.

The obvious repair is to restore $\Gamma$ from (5) and solve (2) in the box with it. This makes the result worse. Write $\Gamma=-U+\tilde\Gamma$, with $\tilde\Gamma$ confined to the box at this order, and $\Pi^{-1}=X_{0q}^{-1}+T\tilde\Gamma$. Then $X_q^{-1}=\Pi^{-1}-TU\,\mathbf{11}^T$, and the algebra that gave $s$ gives $\chi_q=P/(1-UP)$ with $P=T\mathbf 1^T\Pi\mathbf 1$. Since $\Pi$ is block diagonal, $P=P_i+b_q$ with $b_q=T\sum_oX_{0q}$, whereas the cut equation yields $\chi^{\rm cut}_q=P_i/(1-UP_i)$. With $E=1+U\chi_q=1/(1-UP)$, one has $1+U\chi_q^{\rm cut}=1/(E^{-1}+Ub_q)$, and subtracting,

$$\chi_q-\chi_q^{\rm cut}=\frac{b_qE^2}{1+Ub_qE}\approx b_q(1+U\chi_q)^2.\tag{6}$$

While $Ub_qE\ll1$ the error is quadratic in $E$. Relative to $\chi_q$ it grows with $\chi_q$ once $E>2/(1-Ub_q)$, roughly $U\chi_q>1$, and tends to 1 at the ordering transition, because $1+U\chi_q^{\rm cut}$ stays below $1/Ub_q$ while $\chi_q$ diverges.

## Why the uncorrected vertex is the right input

Split $D_q=D_i\oplus D_o$ and let $X'=(M+D_i\oplus0)^{-1}$. In (4) the added term changes $M_{ii}$ and nothing else, so $(X'_{ii})^{-1}=(X_{ii})^{-1}+D_i=X_{0q,i}^{-1}+T\Gamma^{\rm box}$. The naive lattice matrix is thus the inside block of $X'$. The identity $X_q=X'-X'(0\oplus D_o)X_q$ gives

$$X_{q,ii}=X'_{ii}-X'_{io}D_oX_{q,oi}.\tag{7}$$

To size $D_o$, expand in $1/\zeta$ with $\langle\epsilon\rangle=0$, $m_2=\langle\epsilon^2\rangle$ and $c_q=\langle\epsilon_k\epsilon_{k+q}\rangle$. Then $\langle G_kG_{k+q}\rangle=\zeta^{-2}[1+(2m_2+c_q)\zeta^{-2}]$ and $G^2=\zeta^{-2}[1+2m_2\zeta^{-2}]$. Inverting, $X_{0q}^{-1}=-\zeta^2+2m_2+c_q$ and $X_0^{-1}=-\zeta^2+2m_2$, so

$$D_q\to c_q=2t^2(\cos q_x+\cos q_y),$$

using $\langle\cos k\cos(k+q)\rangle=\frac12\cos q$. This takes the impurity $G$ equal to the local one; a finite bath with couplings $V_l$ puts $\sum_lV_l^2$ in place of $m_2$ in $X_0^{-1}$ and adds the constant $2(m_2-\sum_lV_l^2)$, about $0.1t^2$ in the example below. In either case $D_q$ is bounded, while $X_{oi}=-X_{0,o}T(\Gamma X)_{oi}$ falls as $\nu^{-2}$. The last term of (7) is a sum of $\nu^{-4}$, of order $N^{-3}$. The shift (5) is what the lattice equation needs, because fast electrons see the impurity and the lattice alike. The $1/N$ error of $\chi_q^{\rm box}$ comes from the second fault.

## Second fault: the outer sums

The argument is the same for impurity and lattice, so $q$ is dropped. Let $y_\nu=\sum_{\nu'}X^{\nu\nu'}$ over all $\nu'$, so that $\chi=T\sum_\nu y_\nu$. Summing $X=X_0(1-T\Gamma X)$ over the second index, for $\nu$ outside,

$$y_\nu=X_0(\nu)\Big(1+UT\sum_{\nu''}y_{\nu''}\Big)=X_0(\nu)(1+U\chi),$$

so the outside rows add $b(1+U\chi)$ to $\chi$. For $\nu$ inside and $\nu'$ outside, the unit matrix does not contribute, and symmetry of $X$ gives

$$X^{\nu\nu'}=X^{\nu'\nu}=X_0(\nu')\,UT\sum_{\nu''}X^{\nu''\nu}=X_0(\nu')\,UT\,y_\nu .$$

Summing over outside $\nu'$, $y_\nu=y_\nu^{\rm box}+Ub\,y_\nu$, so $y_\nu=y^{\rm box}_\nu/(1-Ub)$. Collecting rows, $\chi=\chi^{\rm box}/(1-Ub)+b(1+U\chi)$. Moving $Ub\chi$ to the left and dividing by $1-Ub$,

$$\chi_q=\frac{\chi_q^{\rm box}}{(1-Ub_q)^2}+\frac{b_q}{1-Ub_q}+O(N^{-3}).\tag{8}$$

This has the form expected at the start, with $f=g=1/(1-Ub)$. At $U=0$ it adds the missing bubble. Solving for the box value, $\chi^{\rm box}=\chi(1-Ub)^2-b(1-Ub)$, and

$$\chi-\chi^{\rm box}=b(1+2U\chi)-Ub^2(1+U\chi).\tag{9}$$

For $U\chi\gg1$ the error (9) relative to $\chi$ tends to $2Ub-U^2b^2$, which is small, whereas that of (6) tends to 1. The $N^{-3}$ remainder is not uniform in $\chi$: the piece (10) below grows as $\chi_q^2$ and takes over close enough to the transition. It is the first order of a uniform shift of the vertex, and by the algebra that gave $s$ such a shift makes (8) return about $\chi_q/(1+x)$ with $x=U^2(b_q-b)\chi_q$. For $b_q>b$ the relative errors of $\chi_q^{\rm box}$ and of (8) therefore also tend to 1 at the transition, but only once $x\sim1$, which lies much closer to it than $Ub_qE\sim1$, because $b_q-b\sim N^{-3}$.

Three neglected pieces make up the remainder. The $\nu^{-2}$ tail of $\Gamma+U$ multiplies one outside $X_0$. The ridges of (3) connect two outside frequencies, carry $X_0^2\sim\nu^{-4}$, and their sum over the bosonic frequency is a finite equal-time correlation. The term (7) is the third. Each is a sum of $\nu^{-4}$, so (8) removes the orders $1/N$ and $1/N^2$. The third piece can be estimated: the lattice box vertex should carry $b_q$ in (5) where $\Gamma^{\rm box}$ carries $b$, a uniform shift $\delta\Gamma\approx U^2(b-b_q)$. From $\delta X=-X\,T\delta\Gamma\,\mathbf{11}^TX$ it changes $\chi_q$ by

$$\delta\chi_q\approx U^2(b_q-b)\chi_q^2.\tag{10}$$

The scheme needs $\nu_N\gg U,t$ so that the tails hold, which implies $Ub\ll1$. It assumes an instantaneous local $U$, zero bosonic frequency and half filling. Equations (1) and (5) fail where $X$ is singular. An error $\delta X$ enters the vertex as $-\beta X^{-1}\delta X\,X^{-1}\sim\beta\nu^2\nu'^2\delta X$, which limits $N$ for a noisy solver when $\Gamma$ itself is wanted. The susceptibility does not suffer this growth: the naive lattice matrix is $[(X_{ii})^{-1}+D_i]^{-1}=(1+X_{ii}D_i)^{-1}X_{ii}$, whose error $(1+X_{ii}D_i)^{-1}\delta X\,(1+D_iX_{ii})^{-1}$ carries no factor $\nu^2$, because $D_q$ is bounded at large frequency. A slower growth remains: the error of $\chi_q^{\rm box}$ is $T\,u^T\delta X\,u$ with $u=(1+D_iX_{ii})^{-1}\mathbf 1$, whose components tend to 1, so uncorrelated noise of fixed size $\sigma$ gives $T\sigma\,u^Tu$, which rises linearly with $N$ at large $N$.

## Computing the impurity matrix

For a finite bath $X$ has a Lehmann form. Spin rotation gives $\langle s^z_\nu s^z_{\nu'}\rangle=\langle s^x_\nu s^x_{\nu'}\rangle$, and the two terms of the latter that conserve $S^z$ are equal, so $X=\langle\bar c_{\nu\uparrow}c_{\nu\downarrow}\bar c_{\nu'\downarrow}c_{\nu'\uparrow}\rangle$. The four operators carry $e^{i\omega\tau}$ with $\omega=-\nu,\nu,-\nu',\nu'$. Time translation fixes the last at $\tau=0$ and turns the prefactor $\beta^{-2}$ into $T$. For the order $A,B,C,D$ and eigenstates $i,j,k,l$, the integrand is $e^{-\sum_ax_as_a}$, where the $s_a$ are the four intervals with sum $\beta$ and $x_0=E_i$, $x_1=E_j-i\omega_A$, $x_2=E_k-i(\omega_A+\omega_B)$, $x_3=E_l+i\omega_D$. Integrating the intervals one at a time gives $-\sum_ae^{-\beta x_a}/\prod_{b\ne a}(x_a-x_b)$. The term with $a=1$ has $e^{-\beta x_1}=-e^{-\beta E_j}$ and the same differences as the $a=0$ term of the cyclically shifted order $B,C,D,A$, an odd permutation; the same holds for further shifts. Six orders with four terms each become

$$X=-\frac TZ\sum_{P\in S_4}{\rm sgn}P\sum_{ijkl}\frac{e^{-\beta E_i}A_{ij}B_{jk}C_{kl}D_{li}}{(E_i-x_1)(E_i-x_2)(E_i-x_3)} .$$

The middle denominator can vanish when $\omega_A+\omega_B=0$. The orders $ABCD$ and $CDAB$ then share $w(x)=1/[(x-x_1)(x-x_3)]$ and add to the divided difference $F[E_i,E_k]=(F(E_i)-F(E_k))/(E_i-E_k)$ of $F=ew$, $e=e^{-\beta x}$. The product rule $F[E_i,E_k]=e[E_i,E_k]w(E_k)+e(E_i)w[E_i,E_k]$, with $(x-x_1)^{-1}[E_i,E_k]=-1/[(E_i-x_1)(E_k-x_1)]$ and $e[E,E]=-\beta e^{-\beta E}$, is finite at degeneracy. The $j$ and $l$ sums each depend on one frequency, so they cost $N$ times the number of triples $(i,j,k)$, and the remaining work scales as $N^2$ times the number of pairs $(i,k)$. The second part dominates only when $N$ exceeds the typical dimension of a sector.

The algorithm is then: converge DMFT; compute $X_{ii}$ and $\Gamma^{\rm box}$; build $X_{0q}$ on a long one-particle grid for $b_q$; invert $X_{0q,i}^{-1}+T\Gamma^{\rm box}$ and sum; apply (8). Equation (5) is used when $\Gamma$ itself is wanted, for elements well inside the box.

## Example: $U=6t$, $T=0.6t$

DMFT was solved by exact diagonalization with three bath sites on a $32\times32$ $k$-grid. The bath was fitted by least squares to $\zeta-1/\langle G_k\rangle$ on 32 frequencies with residuals divided by $\nu$, giving levels $0,\pm3.907t$ and couplings $1.038t$, $1.199t$. Impurity and local $G$ differ by at most $1.1\times10^{-4}$ relative to the latter. The sums $b$ use 1000 frequencies and a $\nu^{-2}$ tail; $\beta/2\pi^2=0.084434/t$. Susceptibilities are in $1/t$. An order $p$ means $\log_2$ of the ratio of the change from $N=12$ to 24 to the change from 24 to 48.

Lehmann sums of $\langle mm\rangle/2$, $\langle\delta n\,\delta n\rangle/2$ and the pair correlation give $\chi_m(0)=0.543515$ and $\chi_d(0)=\chi_{pp}(0)=0.042861$. Equation (3) puts the diagonal ridge at $-6+18(0.042861-0.543515)=-15.012t$ and the other at $-6+36(0.042861)=-4.457t$. The vertex from the $N=48$ box, corrected by (5), is $-15.0116t$ at $(n,n')=(30,30)$, where (3) with the tail of the pair term included gives $-15.0111t$, and $-4.453t$ at $(30,-31)$. With one slow leg it is $-6.0031t$ at $(15,0)$ and $-6.0007t$ at $(30,0)$; the unrounded departures from $-U$ have the ratio $4.24$, near $(61/31)^2=3.87$. Formula (3) gives $-5.9975t$ at $(30,0)$, on the other side of $-U$: it was derived for two fast legs and does not supply this $\nu^{-2}$ term.

At the lowest frequency and $N=6$, $b=0.013815$, so (5) reads $-13.2676+36(0.013815)/0.91711=-13.2676+0.5423=-12.7253t$, against $-12.7236t$ from $N=48$. The orders are $1.04$ for $\Gamma^{\rm box}$ and $3.01$ after correction. For the impurity sum, $N(\chi_m-\chi^{\rm box})$ at $N=48$ is $0.6312$, and the leading term of (9) predicts $0.084434(1+12\times0.543515)=0.6351$. After (8) the differences from $\chi_m(0)$ are $9.2\times10^{-5}$, $1.2\times10^{-5}$, $1.5\times10^{-6}$, $1.9\times10^{-7}$ for $N=6,12,24,48$, falling by about 8 per doubling.

Lattice results at $q=(\pi,\pi)$, with $\chi^{\rm cut}$ from the corrected $N=48$ vertex restricted to each box:

| $N$ | $b_q$ | $\chi^{\rm box}$ | Eq. (8) | $\chi^{\rm cut}$ |
|---|---|---|---|---|
| 6 | 0.013849 | 1.09897 | 1.32228 | 0.68870 |
| 12 | 0.007007 | 1.20856 | 1.32429 | 0.91694 |
| 24 | 0.003514 | 1.26584 | 1.32456 | 1.08789 |
| 48 | 0.001759 | 1.29504 | 1.32459 | 1.19595 |

For $N=6$, $1-Ub_q=0.916906$, and (8) gives $1.09897/0.84072+0.013849/0.916906=1.3072+0.0151=1.3223$.

A value that involves no vertex comes from DMFT in a field $h=0.002t$, with $\chi=\langle m\rangle/2h$. For a staggered field the sublattices exchange spins, and inverting the $2\times2$ sublattice matrix gives $G_\uparrow=\langle\zeta_\downarrow/(\zeta_\uparrow\zeta_\downarrow-\epsilon_k^2)\rangle$ with $\zeta_\sigma=i\nu+U/2+\sigma h-\Sigma_\sigma$. The result is $1.32458$ (it depends on the field: $h=0.006t$ gives $1.32433$, and extrapolation in $h^2$ to $h\to0$ gives $1.32461$), so $1+2U\chi=16.895$ and $(1+U\chi)^2=80.06$, $E=8.947$. At $N=48$, (9) predicts $0.001759\times16.895-6(0.001759)^2(8.947)=0.02972-0.00017=0.02955$, and the table gives $1.32458-1.29504=0.02954$, or $2.2\%$ of $\chi$. Equation (6) predicts $0.1408/(1+0.0944)=0.1287$ for the cut scheme, and the table gives $0.1286$. Its denominator also explains why the cut column has the order $\log_2(0.17095/0.10806)=0.66$ and not 1: at $N=12$, $Ub_qE=0.38$ is not small. The box sum has order $0.97$; equation (8) and the element of $X_q$ at the lowest frequency have $2.97$ and $2.98$.

Equation (8) at $N=6$ lies $0.0023$ below its $N=48$ value, or $0.17\%$. The plain box would reach that at $N\approx0.084434\times16.895/0.0023\approx620$. Most of this residual is (10): $b_q-b=3.4\times10^{-5}$ gives $36\times3.4\times10^{-5}\times1.3246^2=0.0021$. At $q=0$, where $c_q=+4t^2$, $b_q=0.013780$ lies below $b$ and (10) is negative; the corrected values accordingly fall from $0.37325$ at $N=6$ to $0.37316$ at $N=48$, while the box gives $0.30144$ and $0.36358$. The uniform-field value is $0.37316$. At $q=(\pi,0)$, where $c_q=0$, $b_q=0.013814$ nearly equals $b$, and (8) gives $0.49779$ and $0.49786$.

The corrected $N=48$ values differ from the finite-field ones by $-6\times10^{-6}$ at $q=0$ and $9\times10^{-6}$ at $(\pi,\pi)$, relative to the latter. These remainders are not the box error. Scaling the $N=6$ residuals by $8^{-3}$ puts that at about $+5\times10^{-7}$ and $-3\times10^{-6}$, opposite in sign. The field route has its own errors. The finite $h$ lowers the $(\pi,\pi)$ value by $2\times10^{-5}$ relative, so against the $h\to0$ extrapolation the remainder there is about $-1.4\times10^{-5}$; at $q=0$ the finite $h$ matters by less than $10^{-6}$. What is left, of order $10^{-5}$, is comparable to the shift caused by adding a bath site. The comparison therefore shows that the percent-level box error is removed and does not fix the last digits. A fourth bath site moves the finite-field values by about $-1\times10^{-5}$ at $(\pi,\pi)$ and $-3\times10^{-6}$ at $q=0$ (in $1/t$), and a $64\times64$ grid leaves the $(\pi,\pi)$ value unchanged to six decimals. A continuous bath was not tested, and the $10^{-4}$ mismatch of $G$ does not bound the error of $\chi$.
